# Worst-case prefix expansion of a range in a ternary content-addressable memory

**Statement.** Let $w\ge 2$. Every interval $[s,e]$ of integers with $0\le s\le e\le 2^w-1$ can be stored as at most $2w-2$ ternary prefix entries. The interval $[1,\,2^w-2]$ needs that many, and for $w\ge 3$ it is the one interval that does. The interval from 1024 to 65535, in words of 16 bits, needs 6.

**Conventions.**

- Bits are numbered from 0 (least significant) to $w-1$, and words are written with the most significant bit on the left.
- An entry is a row of $w$ cells, each holding $\mathtt 0$, $\mathtt 1$ or $\mathtt X$. A cell holding $\mathtt X$ agrees with either key bit; the other two agree with their own value. An exponent on one of these symbols counts repetitions, so $\mathtt 0^2\mathtt 1\mathtt X^3$ is $\mathtt{001XXX}$.
- Each row has a precharged match line, which any disagreeing cell discharges. The line stays high if and only if the entry matches the key. The array reports a hit if at least one line stays high.
- A list of entries stores a set of integers if the array reports a hit for every key in the set and for no other key.
- A prefix entry has all its $\mathtt X$ symbols at the right end. With $j$ of them it matches the $2^j$ integers from $c\,2^j$ to $(c+1)2^j-1$, where $c$ is the number formed by the specified bits. This set is called a block of order $j$, with $0\le j\le w$.
- $N(s,e)$ is the least number of prefix entries that store $[s,e]$.

The proof runs through Problems 1 to 5. Problem 6 shows what the restriction to prefix entries costs, and Problem 7 treats the range from 1024 to 65535.

## Problem 1. The shortest list

Call a block inside $[s,e]$ maximal if no larger block inside $[s,e]$ contains it. Show that $N(s,e)$ is the number of maximal blocks, and that with this shortest list every key in the interval leaves one match line high.

**Solution.** Take two prefix entries, the first with no more specified bits than the second. If the specified bits of the second begin with those of the first, every key matching the second also matches the first, and the blocks are nested. Otherwise the entries differ in a bit that both specify, and no key matches both. Two blocks are therefore nested or disjoint.

It follows that distinct maximal blocks are disjoint, since neither can contain the other. They also cover the interval: each integer in it is a block of order 0 and lies in some maximal block. The maximal blocks thus form a list that stores $[s,e]$, and each key in the interval matches one entry of it.

No list is shorter. An entry of any valid list matches members of $[s,e]$ alone, so its block lies inside one maximal block. Each maximal block contains keys that must be matched, and an entry that matches one of them lies inside that same maximal block. Every maximal block thus requires an entry of its own.

A test for maximality follows. A block of order $j<w$ is one half of a single block of order $j+1$, its parent, and every larger block that contains it contains the parent. A block inside $[s,e]$ is therefore maximal if and only if it has order $w$ or its parent is not inside $[s,e]$.

## Problem 2. A count by block order

Let $n_j$ be the number of blocks of order $j$ inside $[s,e]$. Show that

$$N(s,e)=(e-s+1)-\sum_{j=1}^{w} n_j,\qquad n_j=\max\!\left(0,\ \left\lfloor\frac{e+1}{2^j}\right\rfloor-\left\lceil\frac{s}{2^j}\right\rceil\right).$$

**Solution.** The block from $c\,2^j$ to $(c+1)2^j-1$ lies inside $[s,e]$ if and only if $c\ge s/2^j$ and $c+1\le (e+1)/2^j$. The integer $c$ thus runs from $\lceil s/2^j\rceil$ to $\lfloor (e+1)/2^j\rfloor-1$, which gives $n_j$.

For $j<w$, a block of order $j$ inside the interval fails to be maximal if and only if its parent is inside as well. Each of the $n_{j+1}$ possible parents has two halves, so $n_j-2n_{j+1}$ blocks of order $j$ are maximal. At order $w$ the number is $n_w$. By Problem 1,

$$N(s,e)=\sum_{j=0}^{w}n_j-2\sum_{j=1}^{w}n_j=n_0-\sum_{j=1}^{w}n_j ,$$

and $n_0=e-s+1$.

## Problem 3. Intervals that reach an end of the number range

Consider words of $m\ge 1$ bits. Show that

- for $1\le s\le 2^m-1$, the interval $[s,\,2^m-1]$ needs as many prefix entries as the $m$-bit word of $s-1$ has zeros;
- for $0\le e\le 2^m-2$, the interval $[0,\,e]$ needs as many prefix entries as the $m$-bit word of $e+1$ has ones.

Deduce that an interval reaching an end of the number range needs at most $m$ entries.

**Solution.** Put $t=s-1$. A key $x$ lies in $[s,2^m-1]$ if and only if $x>t$. This holds if and only if, at the highest bit where $x$ and $t$ differ, $t$ has a 0 and $x$ has a 1. For each zero of $t$, at bit $i$ say, form the entry that

1. copies the bits of $t$ above bit $i$,
2. has $\mathtt 1$ at bit $i$,
3. has $\mathtt X$ at the $i$ bits below.

These entries together match the keys $x>t$ and no others. The parent of each block is obtained by replacing the $\mathtt 1$ at bit $i$ by $\mathtt X$. The parent contains $t$, which is outside the interval, so each block is maximal. Two different zeros of $t$ give different highest differing bits, hence different blocks. The number of maximal blocks is the number of zeros of $t$.

For the second case put $u=e+1$. A key lies in $[0,e]$ if and only if $x<u$, so at the highest differing bit $u$ has a 1 and $x$ has a 0. The same construction, with the roles of 0 and 1 exchanged, gives one maximal block for each 1 in $u$.

An $m$-bit word has at most $m$ zeros and at most $m$ ones. The remaining interval $[0,2^m-1]$ is a single block and needs one entry, which is at most $m$ because $m\ge1$.

## Problem 4. The upper bound

Show that $N(s,e)\le 2w-2$ for every interval of $w$-bit integers with $w\ge2$.

**Solution.** If $s=e$, one entry suffices, and $1\le 2w-2$.

Let $s<e$, and let $m$ be the highest bit at which $s$ and $e$ differ, so that $0\le m\le w-1$. At this bit $s$ has a 0 and $e$ has a 1, and all higher bits agree. The interval therefore lies inside one block $D$ of order $m+1$, with $s$ in its lower half and $e$ in its upper half.

If $m=0$, then $D$ consists of the two integers $s$ and $e$. The interval is $D$ itself, and one entry suffices.

If $m\ge1$, let $s'$ and $e'$ be the numbers formed by the lowest $m$ bits of $s$ and $e$. All keys in one half of $D$ share their bits from $m$ upwards. Removing these shared bits turns

- the part of the interval in the lower half into $[s',\,2^m-1]$,
- the part in the upper half into $[0,\,e']$,

both in words of $m$ bits. Let $A$ and $B$ be the numbers of entries these parts need. Problem 3 gives $A\le m$ and $B\le m$. Restoring the shared bits keeps prefix entries prefix entries, so

$$N(s,e)\le A+B\le 2m\le 2(w-1)=2w-2 .$$

The first inequality becomes an equality whenever the interval is not the whole of $D$. In that case a block inside the interval has order at most $m$, because the one block of higher order inside $D$ is $D$ itself. By the nesting property it lies in one half. The maximal blocks of the interval are then those of its two parts, and

$$N(s,e)=A+B\qquad\text{if } m\ge 1 \text{ and } [s,e]\ne D .$$

## Problem 5. The interval that reaches the bound

Show that $[1,\,2^w-2]$ needs $2w-2$ prefix entries, write them down, and show that for $w\ge3$ no other interval needs as many.

**Solution.** The lower end has its highest bit 0 and the upper end has its highest bit 1, so $m=w-1$. The reduced ends are $s'=1$ and $e'=2^{w-1}-2$. By Problem 3,

- $A$ is the number of zeros in the $(w-1)$-bit word of $s'-1=0$, which is $w-1$;
- $B$ is the number of ones in the $(w-1)$-bit word of $e'+1=2^{w-1}-1$, which is $w-1$.

The interval lacks 0, so it is not the whole of $D$, and $N=A+B=2w-2$. The entries are

$$\mathtt 0^{\,w-1-i}\,\mathtt 1\,\mathtt X^{\,i}\quad\text{and}\quad \mathtt 1^{\,w-1-i}\,\mathtt 0\,\mathtt X^{\,i},\qquad i=0,1,\dots,w-2 .$$

Their blocks are disjoint and contain $2\sum_{i=0}^{w-2}2^i=2^w-2$ integers, the size of the interval.

Problem 2 confirms the count by another route. Here $n_j=2^{w-j}-2$ for $1\le j\le w-1$, and $n_w=0$. Hence

$$N=(2^w-2)-\sum_{j=1}^{w-1}\left(2^{w-j}-2\right)=(2^w-2)-(2^w-2)+2(w-1)=2w-2 .$$

For uniqueness let $w\ge3$ and suppose $N(s,e)=2w-2$. This number exceeds 1, so the interval is neither a single integer nor a block, and $N=A+B\le 2m$ applies. It forces $m=w-1$ and $A=B=m\ge2$. The value $s'=0$ would give $A=1$, so $s'\ge1$, and the word of $s'-1$ consists of $m$ zeros. Thus $s'=1$. In the same way the word of $e'+1$ consists of $m$ ones, and $e'=2^m-2$. Restoring the highest bit gives $s=1$ and $e=2^{w-1}+2^{w-1}-2=2^w-2$.

For $w=2$ the bound is 2 and is shared: $[1,2]$ needs $\mathtt{01}$ and $\mathtt{10}$, while $[0,2]$ needs $\mathtt{0X}$ and $\mathtt{10}$.

## Problem 6. What the prefix form costs

Now let $\mathtt X$ stand at any position. Show that $[1,\,2^w-2]$ then needs $w$ entries.

**Solution.** The interval consists of the keys that contain both a 0 and a 1. For each bit $i$ take the entry with $\mathtt 1$ at bit $i$, $\mathtt 0$ at bit $i+1$ and $\mathtt X$ elsewhere, where bit $w$ means bit 0. None of these $w$ entries matches the all-zero or the all-one word. Any other key has a 1 somewhere. Going upwards from it, cyclically, one reaches a first 0; the bit just before that is a 1, and the corresponding entry matches. So $w$ entries suffice.

Fewer do not. The $w$ keys $2^0,2^1,\dots,2^{w-1}$ all lie in the interval. Suppose one entry matches two of them. At every bit at least one of the two keys has a 0, so the entry has no $\mathtt 1$ anywhere. It then matches the key 0, which is outside the interval. Each of the $w$ keys therefore requires its own entry.

For $w=$ 16 this gives 16 entries, against 30 in prefix form. For $w\ge4$ the shorter list gives up the single high match line of Problem 1: the key with $\mathtt 1$ at bits 0 and 2 and $\mathtt 0$ elsewhere matches two of its entries, those with $i=0$ and $i=2$.

## Problem 7. The range from 1024 to 65535

Keys have 16 bits.

(a) Find the shortest prefix list for the range from 1024 to 65535, and show that $\mathtt X$ symbols at other positions cannot shorten it.

(b) Find the number of prefix entries after the upper end is lowered by 1, and after the lower end is raised by 1 instead.

(c) A model array has an assumed 4096 rows. How many separately stored ranges fit if each needs as many rows as the range in (a), and how many if each needs the worst-case number?

**Solution.** (a) The upper end is $2^{16}-1$, the largest key, so Problem 3 applies with $m=w$. The lower end is $s=2^{10}$, and the word of $s-1=2^{10}-1$ is $\mathtt 0^{6}\mathtt 1^{10}$. It has six zeros, so the range needs 6 entries:

| Entry | First key | Last key |
|---|---|---|
| $\mathtt 0^5\mathtt 1\mathtt X^{10}$ | 1024 | 2047 |
| $\mathtt 0^4\mathtt 1\mathtt X^{11}$ | 2048 | 4095 |
| $\mathtt 0^3\mathtt 1\mathtt X^{12}$ | 4096 | 8191 |
| $\mathtt 0^2\mathtt 1\mathtt X^{13}$ | 8192 | 16383 |
| $\mathtt 0\mathtt 1\mathtt X^{14}$ | 16384 | 32767 |
| $\mathtt 1\mathtt X^{15}$ | 32768 | 65535 |

Each block begins where the previous one ends, and together they cover the range. The formula of Problem 2 gives the same number: the range holds 64512 integers, the blocks of order 1 and higher inside it number 64506, and the difference is 6.

For entries with $\mathtt X$ at any position, consider the six keys $2^{10},2^{11},\dots,2^{15}$, all in the range. As in Problem 6, an entry that matched two of them would contain no $\mathtt 1$ and would match the key 0, which is outside. Six entries are thus the minimum in this wider class too.

(b) With the upper end lowered by 1, the range no longer reaches the largest key. Its ends differ in the highest bit, so $m=w-1$. In words of $m$ bits, $s'-1=2^{10}-1$ has five zeros, so $A=5$. The number $e'+1=2^{15}-1$ consists of ones, so $B=w-1$. The total is $A+B=$ 20 entries: leaving out one key adds 14 entries.

With the lower end raised by 1 instead, $s-1=2^{10}$ has a single 1 in its word and hence $w-1$ zeros. The range needs 15 entries.

(c) The worst case is $2w-2=$ 30 entries. The model array holds 682 ranges at 6 rows each, and 136 ranges at the worst-case number of rows each.